\section*{What natural orbitals optimize, and why it is not the energy}

\section{Three fermions that defeat the occupation rule}

Take three fermions of the same spin in eight orthonormal orbitals, in the normalized state
\begin{equation}
\Psi=\sqrt{0.4}\,|123\rangle+\sqrt{0.3}\,|456\rangle+\sqrt{0.3}\,|478\rangle ,
\end{equation}
where $|ijk\rangle$ is the determinant of orbitals $i,j,k$. The natural orbitals are the eigenvectors of the one-particle density matrix $\gamma_{pq}=\langle\Psi|a_p^\dagger a_q|\Psi\rangle$, and its eigenvalues are their occupations.

The operator $a_p^\dagger a_q$ changes at most one orbital of a determinant. Any two of the three determinants differ in at least two orbitals, so there are no cross terms and $\gamma$ is diagonal. Each occupation is the total weight of the determinants that contain the orbital:
\begin{equation}
n_4=0.3+0.3=0.6,\qquad n_1=n_2=n_3=0.4,\qquad n_5=n_6=n_7=n_8=0.3 .
\end{equation}
They add up to 3, as they must.

Now keep three orbitals, enough for one determinant. The occupation rule, which keeps the natural orbitals with the largest occupations, selects orbital 4 and two orthonormal orbitals $u,v$ from the degenerate set $\{1,2,3\}$. The determinant $|4uv\rangle$ is a combination of $|412\rangle$, $|413\rangle$ and $|423\rangle$. None of these occurs in $\Psi$, so
\begin{equation}
|\langle 4uv|\Psi\rangle|^2=0,\qquad |\langle 123|\Psi\rangle|^2=0.4 .
\end{equation}
The most occupied natural orbitals give no overlap at all, whichever $u$ and $v$ are chosen, while another set of three gives 0.4. Orbital 4 is often occupied, but never together with orbitals 1, 2 or 3. Occupations record how often each orbital is used, not which orbitals are used together.

\section{Two electrons: the energy fails even when the overlap is optimal}

For the energy, two electrons in a singlet suffice. Atomic units are used, the nuclei are fixed, and all functions are real. The state $\Psi$ is the full configuration interaction (full CI) ground state in a finite orbital basis, that is, the lowest eigenvector of the Hamiltonian in the space of all determinants of that basis.

The spatial part of a singlet is symmetric, so its coefficient matrix is real and symmetric. Diagonalizing this matrix gives
\begin{equation}
\Psi(1,2)=\sum_k c_k\,\varphi_k(1)\varphi_k(2),\qquad \sum_k c_k^2=1 .
\label{pair}
\end{equation}
The spin-summed density matrix is
\begin{equation}
\gamma(\mathbf r,\mathbf r')=2\int\Psi(\mathbf r,\mathbf r_2)\Psi(\mathbf r',\mathbf r_2)\,d\mathbf r_2=\sum_k 2c_k^2\,\varphi_k(\mathbf r)\varphi_k(\mathbf r') .
\end{equation}
The $\varphi_k$ are therefore natural orbitals, with occupations $n_k=2c_k^2$ between 0 and 2. They are numbered by decreasing occupation.

Keep one spatial orbital $\varphi$ and occupy it twice. With $h$ the one-electron Hamiltonian and $(pq|rs)$ the repulsion between the charge distributions $pq$ and $rs$, the energy is
\begin{equation}
E[\varphi]=2\langle\varphi|h|\varphi\rangle+(\varphi\varphi|\varphi\varphi)+\text{nuclear repulsion}.
\end{equation}
Start at the first natural orbital and turn it toward another one, $\varphi(\theta)=\cos\theta\,\varphi_1+\sin\theta\,\varphi_a$, so that $d\varphi/d\theta=\varphi_a$ at $\theta=0$. The one-electron term contains $\varphi$ twice and has the prefactor 2, which gives $4h_{a1}$. The repulsion contains $\varphi$ four times, which gives $4(a1|11)$. Hence
\begin{equation}
\left.\frac{dE}{d\theta}\right|_0=4F_{a1},\qquad F_{a1}=h_{a1}+(a1|11).
\label{slope}
\end{equation}

The Schr\"odinger equation determines $F_{a1}$. Project $H\Psi=E\Psi$ on $\varphi_1(1)\varphi_a(2)$ with $a\neq1$. The right side vanishes, because (\ref{pair}) contains no product of two different orbitals; for the same reason the nuclear repulsion drops out. On the left, $h(1)$ contributes $\sum_kc_kh_{1k}\delta_{ak}=c_ah_{1a}$, $h(2)$ contributes $\sum_kc_k\delta_{1k}h_{ak}=c_1h_{a1}$, and the repulsion contributes $\sum_kc_k(1k|ak)$. Separating the term $k=1$ of the last sum,
\begin{equation}
c_1\left[h_{a1}+(a1|11)\right]+c_ah_{1a}+\sum_{k\ge2}c_k(1k|ak)=0 ,
\end{equation}
and therefore
\begin{equation}
F_{a1}=-\frac{1}{c_1}\Big[c_ah_{1a}+\sum_{k\ge2}c_k(1k|ak)\Big].
\label{force}
\end{equation}
Every term on the right carries the coefficient of a discarded pair. In the full state these pairs balance the force $F_{a1}$ on the first orbital. Once they are removed, the force remains and the orbital is no longer stationary.

The force vanishes if $\Psi$ is a single doubly occupied orbital, and also if $\varphi_a$ and $\varphi_1$ differ in symmetry. It is small for weak correlation. Multiply the electron repulsion by $\lambda$ and let $\lambda\to0$, with a nondegenerate lowest level of $h$. Then $c_k=O(\lambda)$ for $k\ge2$. Inserting $F_{a1}=h_{a1}+\lambda(a1|11)$ in (\ref{force}) shows first that $h_{a1}=O(\lambda)$, and then that $F_{a1}=O(\lambda^2)$. The curvature of $E$ stays finite and positive, so the energy lost by using $\varphi_1$, of order slope squared over curvature, is $O(\lambda^4)$.

\subsection*{Stretched H$_2$}

At a bond length of $4.0$ bohr correlation is strong. In the cc-pVDZ basis (10 orbitals) full CI gives $c_1=0.8657$ and $c_2=-0.5002$, so that $n_1=2(0.8657)^2=1.499$. The largest force is toward the sixth natural orbital, $|F_{61}|=0.065434$ hartree, and (\ref{force}) gives the same number. By (\ref{slope}) the slope should be $4\times0.065434=0.261736$ hartree per radian, which agrees with a finite difference of the energy.

The best doubly occupied orbital is by definition the restricted Hartree--Fock orbital. The two energies are
\begin{equation}
E(\varphi_1)=-0.896065,\qquad E(\text{Hartree--Fock})=-0.906781\ \text{hartree}.
\end{equation}
The natural orbital lies higher by $10.716$ millihartree, or $28.1$ kJ/mol. Yet its squared overlap with $\Psi$ is larger: $1-0.2505=0.7495$, against $1-0.2599=0.7401$ for the Hartree--Fock orbital. The function closer to $\Psi$ has the higher energy. Overlap counts all missing components alike, whereas the energy weights them with the Hamiltonian: the missing part lies on average $0.464$ hartree above the ground state for the natural orbital and $0.406$ hartree for the Hartree--Fock orbital. The digits belong to this basis. In aug-cc-pVTZ one finds $n_1=1.517$ and an energy difference of $11.6$ millihartree, with the same ordering of energies and overlaps.

\section{The general statement}

Let $\Psi$ be the full CI singlet ground state of $N$ electrons. Keep $M\ge N/2$ orthonormal spatial orbitals, let $P$ be the projector on their span, and allow every $N$-electron function that can be built from them. Let $\mathcal P=P_1P_2\cdots P_N$ project on these functions, and define
\begin{equation}
W(P)=\|\mathcal P\Psi\|^2,\qquad d(P)=N-\mathrm{Tr}(P\gamma).
\end{equation}
$W$ is the largest squared overlap that the kept orbitals allow. For a normalized $\Phi$ with $\mathcal P\Phi=\Phi$ one has $|\langle\Phi|\Psi\rangle|=|\langle\Phi|\mathcal P\Psi\rangle|\le\|\mathcal P\Psi\|$, with equality for $\Phi$ proportional to $\mathcal P\Psi$. The number $d$ is the discarded occupation.

\begin{enumerate}
\item For every $N$, the $M$ most occupied natural orbitals minimize $d$.
\item For $N=2$ they also maximize $W$, if they are chosen to satisfy (\ref{pair}).
\item For $N>2$ they need not maximize $W$.
\item They do not in general minimize the energy, even for $N=2$. The orbitals that do are those of the multiconfigurational self-consistent field (MCSCF) method with all electrons active in the $M$ orbitals, at its global minimum.
\end{enumerate}

\section{Proof for the occupation}

In the basis of natural orbitals,
\begin{equation}
\mathrm{Tr}(P\gamma)=\sum_kn_kw_k,\qquad w_k=\langle\varphi_k|P|\varphi_k\rangle,\qquad 0\le w_k\le1,\qquad \sum_kw_k=M .
\end{equation}
Compare this with the sum of the $M$ largest occupations:
\begin{align}
\sum_{k\le M}n_k-\sum_kn_kw_k
&=\sum_{k\le M}n_k(1-w_k)-\sum_{k>M}n_kw_k\\
&\ge n_M\Big[\sum_{k\le M}(1-w_k)-\sum_{k>M}w_k\Big]=n_M(M-M)=0 .
\end{align}
The inequality holds because $n_k\ge n_M$ in the first sum and $n_k\le n_M$ in the second. This proves item 1. If $n_M>n_{M+1}$, equality requires $w_k=0$ for all $k>M$, so the optimal space is unique.

\section{Proof for the overlap}

\subsection*{From occupation to overlap}

Let $p_j$ be the probability of finding exactly $j$ electrons outside the kept space. The number outside is measured by $\sum_i(1-P_i)$, whose terms are commuting projectors. No electron outside means that $\mathcal P$ applies, so $p_0=W$. The mean number outside is $d$. Therefore
\begin{equation}
1-W=\sum_{j=1}^Np_j,\qquad d=\sum_{j=1}^Nj\,p_j .
\end{equation}
Since $1\le j\le N$ in both sums,
\begin{equation}
\frac dN\le 1-W\le d .
\label{bounds}
\end{equation}
A small discarded occupation thus guarantees a good overlap for any $N$, but not the best one.

\subsection*{Two electrons}

In the expansion (\ref{pair}) both electrons of a term are in the same orbital, so they leave the kept space together. Projection on the first $M$ natural orbitals removes the terms with $k>M$:
\begin{equation}
1-W_{\rm NO}=\sum_{k>M}c_k^2=\frac12\sum_{k>M}n_k=\frac{d_{\rm NO}}2 .
\end{equation}
For any other choice $P$, the lower bound (\ref{bounds}) with $N=2$ and item 1 give
\begin{equation}
1-W(P)\ge\frac{d(P)}2\ge\frac{d_{\rm NO}}2=1-W_{\rm NO}.
\end{equation}
This proves item 2. In H$_2$ with $M=1$ it reads $0.501048/2=0.250524$. A numerical search over all orbitals, started from random ones, found the same value and nothing better.

The condition attached to item 2 matters when occupations are degenerate. Consider H$_2$ at infinite separation, with one atomic orbital $\alpha$, $\beta$ on each atom. With $g,u=(\alpha\pm\beta)/\sqrt2$, the covalent state is
\begin{equation}
\frac{\alpha(1)\beta(2)+\beta(1)\alpha(2)}{\sqrt2}=\frac{g(1)g(2)-u(1)u(2)}{\sqrt2}.
\end{equation}
Both occupations equal 1, so $\alpha$ is as much an eigenvector of $\gamma$ as $g$ is. But $\alpha(1)\alpha(2)$ has zero overlap with the state, whereas $g(1)g(2)$ has squared overlap $1/2$. For $M=1$ the orbital $\cos\theta\,\alpha+\sin\theta\,\beta$, doubly occupied, has squared overlap $\tfrac12\sin^22\theta$, so only $g$ and $u$, which also diagonalize the coefficient matrix, attain the optimum. What matters is the span: keeping both $\alpha$ and $\beta$ gives $W=1$, just as keeping $g$ and $u$ does.

\subsection*{More than two electrons}

For $N>2$ the lower bound in (\ref{bounds}) is reached only if all $N$ electrons leave together, and the argument breaks down. The three fermions of the first section show the failure for a constructed state, with spin orbitals in place of spatial ones; the H$_4$ chain of the last section is a counterexample among full CI singlet ground states. For the three fermions the rule picks the wrong members of the natural set. In general the natural orbitals need not even make $W$ stationary, as follows.

Let $i$ be a kept and $a$ a discarded orbital, let $E_{pq}=\sum_\sigma a^\dagger_{p\sigma}a_{q\sigma}$, and let $X=E_{ai}-E_{ia}$. The operator $e^{\theta X}$ turns $i$ toward $a$, since $[X,a^\dagger_{i\sigma}]=a^\dagger_{a\sigma}$. The rotated projector is $e^{\theta X}\mathcal Pe^{-\theta X}$. Write $\Psi=\sum_j\Psi_j$, where $\Psi_j$ has $j$ electrons outside, so that $\mathcal P\Psi=\Psi_0$. Then
\begin{equation}
\left.\frac{dW}{d\theta}\right|_0=\langle\Psi|X\mathcal P-\mathcal PX|\Psi\rangle
=\langle\Psi|X|\Psi_0\rangle-\langle\Psi_0|X|\Psi\rangle=2\langle\Psi|X|\Psi_0\rangle ,
\end{equation}
because $X$ is real and antisymmetric. Orbital $a$ is empty in $\Psi_0$, so $E_{ia}\Psi_0=0$, and $E_{ai}\Psi_0$ has one electron outside. This leaves
\begin{equation}
\left.\frac{dW}{d\theta}\right|_0=2\langle\Psi_1|E_{ai}|\Psi_0\rangle .
\label{dW}
\end{equation}
Natural orbitals satisfy a different condition, the vanishing of the density matrix element between $a$ and $i$:
\begin{equation}
0=\langle\Psi|E_{ai}|\Psi\rangle=\sum_{j=0}^{N-1}\langle\Psi_{j+1}|E_{ai}|\Psi_j\rangle .
\end{equation}
Solving this for the term $j=0$ and inserting it in (\ref{dW}),
\begin{equation}
\left.\frac{dW}{d\theta}\right|_0=-2\sum_{j=1}^{N-1}\langle\Psi_{j+1}|E_{ai}|\Psi_j\rangle\qquad\text{(natural orbitals)}.
\end{equation}
For the two-electron singlet with orbitals satisfying (\ref{pair}), $\Psi_1=0$, and the slope vanishes. For more electrons, components with one, two and more electrons outside are coupled, and nothing forces their sum to vanish.

\section{Proof for the energy}

For a given $P$, let $E_{\rm CI}(P)$ be the lowest energy of any normalized function in the kept space. The MCSCF energy for $M$ orbitals is the minimum of $E_{\rm CI}(P)$ over all $P$ of rank $M$. Let $E_{\rm trunc}$ be the energy of the normalized projection $\mathcal P\Psi/\sqrt W$ on the natural orbitals. The variational principle gives
\begin{equation}
E_{\rm trunc}\ge E_{\rm CI}(P_{\rm NO})\ge E_{\rm MCSCF}\ge E_{\rm full\ CI}.
\label{chain}
\end{equation}
The first step optimizes the coefficients, the second the orbitals, and the third enlarges the space to the full basis. H$_2$ with $M=1$ shows that the second inequality can be strict, which proves item 4.

The cause found for one pair carries over to any $N$ and $M$. Let $\Phi$ be the normalized CI ground state in the kept space, assumed nondegenerate, and let $\mathcal E$ be the full CI energy. To first order in $\theta$ the CI coefficients need not be readjusted, because the energy is stationary in them. With $X$ as before,
\begin{equation}
\left.\frac{dE_{\rm CI}}{d\theta}\right|_0=\langle\Phi|HX-XH|\Phi\rangle=2\langle\Phi|HX|\Phi\rangle=2\langle E_{ai}\Phi|H|\Phi\rangle .
\end{equation}
Write $\Psi=s\Phi+R$ with $s=\langle\Phi|\Psi\rangle\ne0$. From $(H-\mathcal E)\Psi=0$ it follows that $s(H-\mathcal E)\Phi=-(H-\mathcal E)R$. Since $E_{ai}\Phi$ is orthogonal to $\Phi$, the constant $\mathcal E$ may be subtracted from $H$ in the slope, and
\begin{equation}
\left.\frac{dE_{\rm CI}}{d\theta}\right|_0=-\frac2s\,\langle E_{ai}\Phi|H-\mathcal E|R\rangle .
\end{equation}
The slope is the coupling to the part $R$ of $\Psi$ that the truncated function lacks. MCSCF orbitals make it vanish. The condition for natural orbitals contains no Hamiltonian and does not do so in general.

One distinction is needed here. An MCSCF function has natural orbitals of its own, the eigenvectors of its own density matrix. With all configurations in the $M$ orbitals allowed, rotating the kept orbitals among themselves changes neither $P$ nor $E_{\rm CI}(P)$. The $M$ natural orbitals of the MCSCF function therefore span the energy-optimal space. It is the natural orbitals of the full function $\Psi$, cut off at $M$, that do not.

\section{Size of the effects in H$_2$ and H$_4$}

The four-electron example is a linear chain of hydrogen atoms with spacing $2.5$ bohr in the 6-31G basis (8 orbitals). Its largest occupations are 1.918, 1.816, 0.190, 0.072 and 0.002. In the table, $\Delta E=E_{\rm CI}(P_{\rm NO})-E_{\rm MCSCF}$ is in millihartree, and the last three columns give the lost overlap $1-W$ for natural orbitals, for MCSCF orbitals and for the best orbitals found by direct search.

\begin{center}
\begin{tabular}{lccccc}
 & $M$ & $\Delta E$ & natural & MCSCF & best\\
H$_2$ & 1 & 10.716 & 0.250524 & 0.259946 & 0.250524\\
H$_2$ & 2 & 0.0006 & 0.000314 & 0.000314 & 0.000314\\
H$_4$ & 2 & 2.974 & 0.130440 & 0.132725 & 0.130435\\
H$_4$ & 4 & 0.050 & 0.002639 & 0.002676 & 0.002637
\end{tabular}
\end{center}

For $M=N/2$ the MCSCF solution is the restricted Hartree--Fock one. The program tests that small random changes of the MCSCF orbitals do not lower the energy. This supports a local minimum and does not prove a global one, but a lower minimum would only increase $\Delta E$.

In H$_4$ the natural orbitals miss the best overlap. The search is local and uses a few starting points, so the gains it finds are lower bounds, and they are small: it raises $W$ by $4.7\times10^{-6}$ for $M=2$ and by $2.2\times10^{-6}$ for $M=4$. Relative to the lost overlap $1-W$ these gains are about $0.004\%$ and $0.08\%$. These numbers are not converged in the basis. In cc-pVDZ the H$_4$ values of $\Delta E$ are $3.61$ and $0.166$ millihartree, and for $M=4$ the lost overlap is $0.0102$ and the gain $3.8\times10^{-5}$, or $0.4\%$. The orbitals with the better overlap discard slightly more occupation, $0.266093$ against $0.266088$ for $M=2$, as item 1 requires. The three-fermion state shows that for an arbitrary state no such closeness is guaranteed.

The MCSCF orbitals have the lower energy in all four rows and a smaller overlap than the natural orbitals, although for H$_2$ with $M=2$ the difference is below the digits shown. In that row almost all of the improvement over the truncated function comes from the coefficients: the three upper energies of (\ref{chain}) are $-1.011488$, $-1.011527$ and $-1.011528$ hartree. Here two orbitals already hold all but $0.0006$ of the two electrons. This row depends strongly on the basis: in aug-cc-pVTZ the discarded occupation is $0.004$, $\Delta E$ is $0.032$ millihartree, and the coefficients give about three quarters of the improvement. In the four rows of the table the choice of orbitals costs most energy where the truncation discards most occupation. This ordering is not a general rule: in cc-pVDZ, H$_2$ at $1.4$ bohr with $M=1$ discards $0.034$ and costs $0.13$ millihartree, while the H$_4$ chain with $M=4$ discards $0.017$ and costs $0.17$.

\section*{Table of computed values}
\begin{verbatim}
H2: R = 4.0 bohr, cc-pVDZ, 10 orbitals
H2: full-CI energy = -1.012404 hartree
H2: largest occupations = [1.498952e+00 5.004210e-01 2.560000e-04 9.800000e-05]
H2, M=1: E truncated psi = -0.896065 hartree
  E CI in NOs = -0.896065, E MCSCF = -0.906781 hartree
  E(NO)-E(MCSCF) = 10.7161 millihartree
  discarded occupation d of NOs = 0.501048, d/N = 0.250524
  1-W: NOs 0.2505238, MCSCF 0.2599459, best 0.2505238
  W(best)-W(NO) = -3.96e-14
  d of best-overlap orbitals = 0.501048
  H2, M=1 energy penalty of NO = 28.135 kJ/mol
H2, M=2: E truncated psi = -1.011488 hartree
  E CI in NOs = -1.011527, E MCSCF = -1.011528 hartree
  E(NO)-E(MCSCF) = 0.0006 millihartree
  discarded occupation d of NOs = 0.000627, d/N = 0.000314
  1-W: NOs 0.0003136, MCSCF 0.0003140, best 0.0003136
  W(best)-W(NO) = -1.01e-13
  d of best-overlap orbitals = 0.000627
H2: pair coefficients c_1, c_2 = [ 0.865723 -0.50021 ]
H2: largest |F_a1| at a = 6: 0.065434 hartree
  same from discarded pairs: 0.065434 hartree
  |dE/dtheta| by differences: 0.261736 hartree/radian
H4: spacing = 2.5 bohr, 6-31G, 8 orbitals
H4: full-CI energy = -2.150595 hartree
H4: largest occupations = [1.917936e+00 1.815976e+00 1.898870e-01 7.239600e-02 1.715000e-03]
H4, M=2: E truncated psi = -2.057325 hartree
  E CI in NOs = -2.057325, E MCSCF = -2.060299 hartree
  E(NO)-E(MCSCF) = 2.9738 millihartree
  discarded occupation d of NOs = 0.266088, d/N = 0.066522
  1-W: NOs 0.1304401, MCSCF 0.1327247, best 0.1304353
  W(best)-W(NO) = 4.72e-06
  d of best-overlap orbitals = 0.266093
H4, M=4: E truncated psi = -2.145095 hartree
  E CI in NOs = -2.145241, E MCSCF = -2.145291 hartree
  E(NO)-E(MCSCF) = 0.0500 millihartree
  discarded occupation d of NOs = 0.003805, d/N = 0.000951
  1-W: NOs 0.0026387, MCSCF 0.0026757, best 0.0026365
  W(best)-W(NO) = 2.24e-06
  d of best-overlap orbitals = 0.003808
Three fermions: determinant weights = [0.4, 0.3, 0.3]
Three fermions: occupations = [0.6 0.4 0.4 0.4 0.3 0.3 0.3 0.3]
  W of three most occupied NOs = 0.0000
  W of orbitals 1,2,3 = 0.4000
\end{verbatim}
